\section*{Why electron capture can slow oxygen-vacancy diffusion in a gate oxide}

\section*{Question}

An oxygen vacancy in a gate oxide can be doubly charged, with no electrons in its level, or neutral, with two. Capturing electrons from a nearby electrode does not carry the vacancy to another site. Why, then, can capture slow the diffusion of the vacancy, and by how much?

\section*{The mechanism: time spent in a state that hardly hops}

A vacancy moves when a neighbouring oxygen ion jumps into it. The barrier for this jump depends on the vacancy's charge. Let it be $E_2$ for the doubly charged state and $E_0$ for the neutral state. We take $E_0>E_2$ as an input; it is a property of the material, not a consequence of capture as such. In an oxide with the opposite order, capture would speed diffusion up.

Place the vacancy on a simple-cubic oxygen sublattice of spacing $a$. In charge state $q$ it jumps to each of six neighbours at the rate $\Gamma_q=\nu\exp(-E_q/kT)$, with the same attempt frequency $\nu$ in both states. Two of the six jumps change $x$, each by $a$ in magnitude, so $\langle x^2\rangle$ grows at the rate $2a^2\Gamma_q$. Since this must equal $2D_q$,
\begin{equation}
D_q=a^2\nu\exp(-E_q/kT),\qquad q=2,0 .
\end{equation}

When $E_0-E_2\gg kT$, a vacancy holding an electron pair therefore hops far more rarely than an empty one. What matters is the fraction of time spent neutral.

\section*{How the Fermi level sets that fraction}

Let $G_2$ and $G_0$ be the free energies of the relaxed vacancy with zero and two electrons. The reservoir supplies electrons at the Fermi level $E_F$, so the neutral state costs $G_0-2E_F$ against $G_2$. Define the two-electron transition level $\varepsilon=(G_0-G_2)/2$ and the offset $\Delta=E_F-\varepsilon$. Both states are spin singlets, so no degeneracy factor enters:
\begin{equation}
\frac{p_0}{p_2}=\exp\left(-\frac{G_0-G_2-2E_F}{kT}\right)=\exp\left(\frac{2\Delta}{kT}\right).
\end{equation}
The factor 2 counts the electrons. We neglect the singly charged state for now, so $p_2+p_0=1$ and
\begin{equation}
p_2=\frac{1}{1+\exp(2\Delta/kT)} .
\end{equation}

Let $c$ be the effective rate of capturing a pair and $r$ that of releasing it, both uniform in space, and let $K=c+r$. At equilibrium $cp_2=rp_0$, hence $p_2=r/K$ and $p_0=c/K$.

\section*{From two species to one diffusivity}

If hops conserve charge state, and exchange is slow compared with lattice vibrations so that each state has its own thermal hop rate, the concentrations obey
\begin{align}
\partial_t n_2&=D_2\partial_x^2n_2-cn_2+rn_0,\\
\partial_t n_0&=D_0\partial_x^2n_0+cn_2-rn_0 .
\end{align}

Consider first one vacancy released at $x=0$ in an unbounded medium. Multiply the sum of the two equations by $x^2$ and integrate. The exchange terms cancel, and two integrations by parts turn $\int x^2\partial_x^2n_q\,dx$ into $2N_q$, where $N_q=\int n_q\,dx$:
\begin{equation}
\frac{d\langle x^2\rangle}{dt}=2D_2N_2+2D_0N_0 .
\end{equation}
Integrating the first species equation alone, with $N_0=1-N_2$, gives $\dot N_2=r-KN_2$. For an initial charged fraction $s$ the solution is $N_2=p_2+(s-p_2)\exp(-Kt)$. Inserting it and integrating over time,
\begin{equation}
\langle x^2\rangle=2D_{\rm eff}t+\frac{2(D_2-D_0)(s-p_2)}{K}\left(1-e^{-Kt}\right),
\end{equation}
\begin{equation}
D_{\rm eff}=p_2D_2+p_0D_0 .
\label{eq:deff}
\end{equation}
If the charge states start in equilibrium, $s=p_2$ and the second term vanishes: the mean-square displacement follows $D_{\rm eff}$ at all times, however slow the exchange.

Fast exchange is needed for more, namely for the whole concentration profile to obey one diffusion equation. For a profile $\propto\cos kx$ decaying as $\exp(-\lambda t)$, the two equations require
\begin{equation}
(D_2k^2+c-\lambda)(D_0k^2+r-\lambda)=cr,
\end{equation}
which expands to
\begin{equation}
\lambda^2-\left[K+(D_2+D_0)k^2\right]\lambda+D_2D_0k^4+(D_2r+D_0c)k^2=0 .
\label{eq:quad}
\end{equation}
Try $\lambda=Ak^2+Bk^4+\dots$ for the slow root. Order $k^2$ gives $A=(D_2r+D_0c)/K=D_{\rm eff}$. Order $k^4$ gives
\begin{equation}
B=\frac{(D_{\rm eff}-D_2)(D_{\rm eff}-D_0)}{K}
=-\frac{p_2p_0(D_2-D_0)^2}{K},
\end{equation}
because $D_{\rm eff}-D_2=-p_0(D_2-D_0)$ and $D_{\rm eff}-D_0=p_2(D_2-D_0)$. The correction is small when
\begin{equation}
\frac{p_2p_0(D_2-D_0)^2k^2}{KD_{\rm eff}}\ll1 .
\end{equation}
When $D_0$ is negligible, this becomes $p_0D_2k^2/K\ll1$. This bounds only the first correction; the expansion itself also needs $D_2k^2\ll K$, which is the same condition when the vacancy is mostly neutral but a stricter one when $p_0$ is small. For $p_0=10^{-4}$ and $D_2k^2=100K$, most of the profile decays at $D_{\rm eff}k^2$, but the slow root is near $K$, a hundred times smaller, and the small neutral fraction is left behind as a long tail. Exchange must be fast compared with diffusion of the charged species across the length of interest; it need not be fast compared with single hops.

\section*{Why the slowing is exponential}

Differentiating $p_2$ gives $dp_2/d\Delta=-(2/kT)p_2p_0$, and $p_0$ changes by the opposite amount. Hence
\begin{equation}
\frac{dD_{\rm eff}}{d\Delta}=-\frac{2}{kT}\,p_2p_0(D_2-D_0)<0\quad\text{if } D_0<D_2 .
\end{equation}
When $E_0-E_2\gg kT$ there are three regimes. For $\Delta\ll-kT$ the vacancy is charged and $D_{\rm eff}\simeq D_2$. For $\Delta$ several $kT$ above zero it is mostly neutral, yet its rare charged intervals carry the motion, and $D_{\rm eff}\simeq D_2\exp(-2\Delta/kT)$. At still larger $\Delta$ neutral hops take over and $D_{\rm eff}\to D_0$.

The last crossover has a simple energy reading. Let $\varepsilon_S$ be the two-electron level with the jumping ion at the saddle point. Each barrier is a saddle free energy minus a site free energy, so
\begin{equation}
E_0-E_2=(G_0^S-G_2^S)-(G_0-G_2)=2(\varepsilon_S-\varepsilon).
\end{equation}
The neutral barrier is higher precisely when this two-electron transition level rises on the way to the saddle: the pair must be lifted along with the ion. The ratio of the two contributions,
\begin{equation}
\frac{p_0D_0}{p_2D_2}=\exp\left(\frac{2\Delta-(E_0-E_2)}{kT}\right),
\end{equation}
reaches one at $\Delta=(E_0-E_2)/2$, where $E_F=\varepsilon_S$. Below that point it costs less to release the pair first and hop empty.

The same cost appears in the temperature dependence. With $\beta=1/kT$,
\begin{equation}
D_{\rm eff}=a^2\nu\,\frac{e^{-\beta E_2}+e^{-\beta(E_0-2\Delta)}}{1+e^{2\beta\Delta}} .
\end{equation}
Let $w_q=p_qD_q/D_{\rm eff}$ be the share of the motion carried by state $q$. At fixed $\Delta$, the numerator contributes $w_2E_2+w_0(E_0-2\Delta)$ to $-\partial\ln D_{\rm eff}/\partial\beta$, and the denominator contributes $2\Delta p_0$. Since $p_0-w_0=w_2-p_2$,
\begin{equation}
E_{\rm app}=w_2E_2+w_0E_0+2\Delta(w_2-p_2).
\end{equation}
In the middle regime $w_2\simeq1$ and $p_2\simeq0$, so $E_{\rm app}\simeq E_2+2\Delta$: the charged barrier plus the cost of returning two electrons to the reservoir.

\section*{The number: a 2 nm hafnium dioxide film}

Take rough typical values for HfO$_2$: $E_2=0.7$ eV, $E_0=2.4$ eV, $a=0.26$ nm and $\nu=10^{13}$ s$^{-1}$. At 400 K, $kT=0.03447$ eV and $D_2=1.02\times10^{-11}$ cm$^2$/s. The neutral value, $D_0\approx4\times10^{-33}$ cm$^2$/s, means no motion on any practical time scale.

For $\Delta=0.2$ eV, $2\Delta/kT=11.6$, so $p_2=9.1\times10^{-6}$ and
\begin{equation}
D_{\rm eff}\simeq(9.1\times10^{-6})(1.02\times10^{-11})
=9.3\times10^{-17}\ \text{cm}^2/\text{s}.
\end{equation}
Diffusion is slower than in the charged state by a factor $1.1\times10^5$. The spreading time $L^2/(2D_{\rm eff})$ for $L=2$ nm is about 200 s, against 2 ms at $\Delta=-0.2$ eV. The apparent activation energy is $0.7+2(0.2)=1.1$ eV if $\Delta$ and the barriers do not depend on temperature; an entropy difference of $3k$ between the charge states would shift it by 0.1 eV. In the two-state model neutral hops would take over only above $\Delta=0.85$ eV. With the singly charged state of the last section ($U=-0.4$ eV, barrier 1.2 eV), its hops dominate from $\Delta=0.68$ eV and neutral hops only above 1.02 eV.

\section*{Is the exchange fast enough?}

Suppose electrons tunnel a distance $d$ from one electrode and must also cross a capture barrier $E_c$. A rough estimate is
\begin{equation}
c=c_0\exp(-2\kappa d-E_c/kT),\qquad \kappa=\sqrt{2m^*\phi_b}/\hbar .
\end{equation}
With $m^*=0.2\,m_e$, $\phi_b=2$ eV, $E_c=0.3$ eV and $c_0=10^{13}$ s$^{-1}$, $\kappa=3.24$ nm$^{-1}$. The capture rate is $2.5\times10^6$ s$^{-1}$ at 1 nm and $3.9\times10^3$ s$^{-1}$ at 2 nm. For a film whose faces absorb vacancies, the slowest profile has $k=\pi/L$, and $D_2k^2=2.5\times10^3$ s$^{-1}$.

When $D_0$ is negligible and release is rare, the small root of Eq.~(\ref{eq:quad}) is the constant term divided by the bracket:
\begin{equation}
\lambda\simeq\frac{rD_2k^2}{K+D_2k^2},\qquad
\frac{\lambda}{D_{\rm eff}k^2}\simeq\frac{1}{1+D_2k^2/K}.
\end{equation}
A uniform capture rate equal to the 1 nm value gives a ratio of 0.999, and the weighted diffusivity describes the film well. The 2 nm value gives 0.61: a released vacancy travels about 0.7 nm (rms along one axis) before recapture, which is no longer small beside the film. In the opposite limit $K\ll D_2k^2$, $\lambda\to r$, and the loss of neutral vacancies is limited by electron release, not by hopping. With the capture rate falling off through the film as estimated, a numerical solution of the two-species equations gives 0.989, so the fast-exchange decay rate holds to about 1\% in this model. The agreement is sensitive to $E_c$. With $D_0$ negligible, the slowest decay cannot outpace the smallest local release rate. At 2 nm that rate is $c\exp(-2\Delta/kT)=3.6\times10^{-2}$ s$^{-1}$, only 1.5 times $D_{\rm eff}k^2$. Raising $E_c$ by 0.1 eV divides it by 18, and in the continuum equations the slowest decay then falls below a tenth of the fast-exchange value. These slowest modes belong to a thin layer at the far face holding about 1\% of an initially uniform population; the time to lose half the vacancies is about 1.6 times, and the mean escape time about 2.1 times, the fast-exchange value. On a lattice of seven oxygen planes, whose last plane lies one spacing inside the face, the slowest decay falls only to 0.3--0.4 of the fast-exchange value.

\section*{What a field changes}

In an electrostatic potential $\phi(x)$ with constant $E_F$, the level shifts so that $\Delta(x)=\Delta_0+e\phi(x)$. Fast exchange keeps $n_2=p_2n$ and $n_0=p_0n$ locally, where $n$ is the total concentration. Writing $\phi'=d\phi/dx$, we have $p_2'=-2p_2p_0e\phi'/kT$ and $p_0'=-p_2'$. The charged species drifts and diffuses, the neutral one diffuses:
\begin{align}
J_2&=-D_2\left(n_2'+\frac{2e\phi'}{kT}n_2\right)
=-p_2D_2\left(n'+\frac{2(1-p_0)e\phi'}{kT}n\right),\\
J_0&=-D_0n_0'=-p_0D_0\left(n'+\frac{2p_2e\phi'}{kT}n\right).
\end{align}
Because $1-p_0=p_2$, the brackets agree and
\begin{equation}
J=-D_{\rm eff}(x)\left(n'+\frac{2p_2e\phi'}{kT}n\right).
\end{equation}
The weighted diffusivity survives as a local quantity, and the drift is that of the mean charge $2p_2e$.

\section*{The model beside a real gate stack}

The film thickness, temperature and field scale are ordinary for high-$k$ gate stacks; the barriers and electron-exchange parameters are rough. The assumption of a uniform $\Delta$ can fail badly in a field. A field of 1 MV/cm, below a rough breakdown field of 5 MV/cm, tilts the level by 0.2 eV across 2 nm. If one electrode's Fermi level sets the occupation throughout the film and $\Delta=0.2$ eV at mid-film, $D_{\rm eff}$ then differs between the faces by a factor $1.1\times10^5$, so a single value no longer describes the film. The same field raises the charged-state drift by 10\% above its linear value, a minor effect. An error of 0.05 eV in $\Delta$, or of 0.1 eV in $E_2$, changes $D_{\rm eff}$ by a factor of 18. If $\varepsilon$ is taken from energies alone, an omitted entropy difference of $3k$ between the charge states changes $p_0/p_2$ by a factor of 20.

The singly charged state has weight $p_1/p_2=2\exp[(\Delta+U/2)/kT]$, where $U$ is the second electron's level minus the first's and the 2 counts spin. For $U=-0.4$ eV and $\Delta=0.2$ eV this ratio is 2. If its barrier is 1.2 eV, $D_{\rm eff}$ changes by about 0.002\%; if its barrier equals $E_2$, $D_{\rm eff}$ triples. For this $U$ the large slowing remains either way, but $U$ is a rough input. With a 1.2 eV barrier the slowing stays at $10^5$ or more for $U$ between $-0.4$ and $+0.4$ eV; with a barrier equal to $E_2$ it drops to about 170 at $U=0$ and to 1.5 at $U=+0.4$ eV. At 300 K and the same $\Delta$, $D_2=1.2\times10^{-14}$ and $D_{\rm eff}=2.2\times10^{-21}$ cm$^2$/s, a slowing by about $5\times10^6$. These figures concern vacancies already present; how electron injection affects their creation is a separate question. The remaining estimates are in the numerical output.

\section*{Calculated quantities}
\begin{verbatim}
temperature = 400 K, kT = 0.03447 eV
barriers: 2+ 0.7 eV, neutral 2.4 eV
hop length = 0.26 nm, attempt frequency = 1e+13 1/s
film thickness L = 2.0 nm
D2 = 1.024e-11 cm2/s
D0 = 3.902e-33 cm2/s
delta (eV), p2, D_eff (cm2/s), time L^2/(2 D_eff) (s):
  -0.2  1.000e+00  1.024e-11  1.953e-03
  +0.0  5.000e-01  5.120e-12  3.906e-03
  +0.1  3.012e-03  3.084e-14  6.485e-01
  +0.2  9.125e-06  9.344e-17  2.140e+02
  +0.3  2.756e-08  2.823e-19  7.085e+04
detailed case: delta = 0.2 eV
slowing factor D2/D_eff = 1.096e+05
apparent activation energy = 1.100 eV
saddle rise of two-electron level = 0.85 eV
EXCHANGE WITH ELECTRODE (rough inputs)
tunnel mass = 0.2 m_e, barrier = 2.0 eV
capture barrier = 0.3 eV, prefactor = 1e+13 1/s
tunnel decay constant kappa = 3.240 1/nm
capture rate at 1 nm = 2.546e+06 1/s
  emission rate = 2.323e+01 1/s
  rms path before capture = 0.028 nm
capture rate at 2 nm = 3.903e+03 1/s
  emission rate = 3.561e-02 1/s
  rms path before capture = 0.724 nm
total hop rate in 2+ state = 9.089e+04 1/s
2+ film rate D2*(pi/L)^2 = 2.527e+03 1/s
weighted film decay rate = 2.306e-02 1/s
true/weighted decay, uniform 1 nm rate = 0.9990
true/weighted decay, uniform 2 nm rate = 0.607
true/weighted decay, graded rate = 0.989
capture barrier for 10% criterion at 1 nm = 0.459 eV
NEGLECTED EFFECTS at the detailed case
1+ state inputs: U = -0.4 eV, barrier = 1.2 eV
1+ relative change of D_eff = -1.72e-05
D_eff factor if 1+ barrier equals 2+ = 3.000
field = 1 MV/cm, rough breakdown = 5 MV/cm
level tilt across film = 0.20 eV
D_eff ratio between film faces = 1.093e+05
nonlinear hop drift factor = 1.098
factor in D2 for 0.1 eV barrier change = 18.19
factor in D_eff for 0.05 eV Fermi shift = 18.19
factor in p0/p2 for 3 k_B entropy = 20.1
vacancy density = 1e+19 cm^-3, permittivity = 20
spacing = 4.64 nm, 2+/2+ repulsion = 0.062 eV
lattice/continuum film decay factor = 0.9862
at 300 K: D2 = 1.176e-14 cm2/s
at 300 K: D_eff = 2.243e-21 cm2/s
\end{verbatim}
